# Wilson's Chain Hoppings for a Logarithmically Discretized Flat Band: a program that tests the result

```python
"""
Result under test: a flat band on [-D, D], cut at +-D*Lambda**(-m) and reduced
to one level per interval, is a chain with zero on-site energies and hoppings
  t_n = c Lambda**(-n/2) (1-q**(n+1)) / sqrt((1-q**(2n+1)) (1-q**(2n+3))),
with q = 1/Lambda and c = D (1+q)/2.
D: half bandwidth; Lambda: discretization parameter; n: bond index from 0;
h_n: squared norm of the monic orthogonal polynomial in y = energy/c.
The reference hoppings come from direct high-precision tridiagonalization.
"""
import numpy as np
from mpmath import mp, mpf, mpc
from scipy.integrate import quad
from scipy.constants import physical_constants

mp.dps = 200
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
KB_EV = physical_constants["Boltzmann constant in eV/K"][0]


def discrete_band(D, lam):
    """Levels and weights from exact integrals of the flat density."""
    count = int(mp.ceil(40 * mp.log(10) / mp.log(lam)))
    energies, weights = [], []
    for m in range(count):
        upper, lower = D * lam**(-m), D * lam**(-m - 1)
        weight = (upper - lower) / (2 * D)
        energy = (upper**2 - lower**2) / (4 * D) / weight
        energies += [energy, -energy]
        weights += [weight, weight]
    return energies, weights


def tridiagonalize(energies, weights, steps):
    """Lanczos recursion started from the orbital next to the impurity."""
    total = mp.fsum(weights)
    current = [mp.sqrt(w / total) for w in weights]
    previous = [mpf(0)] * len(current)
    hop = mpf(0)
    onsite, hoppings = [], []
    for _ in range(steps):
        image = [e * v for e, v in zip(energies, current)]
        diagonal = mp.fdot(current, image)
        rest = [a - diagonal * v - hop * u
                for a, v, u in zip(image, current, previous)]
        hop = mp.sqrt(mp.fdot(rest, rest))
        previous, current = current, [r / hop for r in rest]
        onsite.append(diagonal)
        hoppings.append(hop)
    return onsite, hoppings


def closed_hopping(n, D, lam):
    q = 1 / lam
    root = mp.sqrt((1 - q**(2 * n + 1)) * (1 - q**(2 * n + 3)))
    return D * (1 + q) / 2 * lam**(-mpf(n) / 2) * (1 - q**(n + 1)) / root


def monic_coefficients(n, q):
    """Polynomial coefficients from the partial-fraction construction."""
    zeros = list(range(n - 2, -1, -2))
    powers = [n] + zeros
    raw = {}
    for k in powers:
        top = mp.fprod([1 - q**(-(k + j + 1)) for j in zeros])
        bottom = mp.fprod([1 - q**(l - k) for l in powers if l != k])
        raw[k] = top / bottom
    return {k: value / raw[n] for k, value in raw.items()}


def product_norm(n, q):
    result = (1 - q) / (1 - q**(2 * n + 1))
    for j in range(n - 2, -1, -2):
        result *= q**(2*j + 1) * ((1 - q**(n-j)) / (1 - q**(n+j+1)))**2
    return result


D, lam = mpf(2), mpf(2)
q = 1 / lam
prefactor = D * (1 + q) / 2
steps = 24

# Closed form against tridiagonalization for several discretizations.
largest_error = mpf(0)
for trial in (mpf("1.5"), mpf(2), mpf(3)):
    levels, level_weights = discrete_band(D, trial)
    onsite, hops = tridiagonalize(levels, level_weights, steps)
    for n in range(steps):
        error = abs(hops[n] / closed_hopping(n, D, trial) - 1)
        largest_error = max(largest_error, error)
        assert error < mpf("1e-25")
        assert abs(onsite[n]) < mpf("1e-25") * hops[n]

energies, weights = discrete_band(D, lam)
_, reference = tridiagonalize(energies, weights, steps)

# Level positions and weights for the worked example, by quadrature.
for m in range(4):
    high, low = float(D * lam**(-m)), float(D * lam**(-m - 1))
    share = quad(lambda e: 1 / (2 * float(D)), low, high)[0]
    mean = quad(lambda e: e / (2 * float(D)), low, high)[0] / share
    assert abs(share - float((1 - q) * q**m / 2)) < 1e-12
    assert abs(mean - float(prefactor * q**m)) < 1e-12

# Moments, orthogonality and norms by explicit sums over the levels.
scaled = [e / prefactor for e in energies]
for power in range(0, 12):
    moment = mp.fsum(w * y**power for w, y in zip(weights, scaled))
    expected = (1 - q) / (1 - q**(power + 1)) if power % 2 == 0 else mpf(0)
    assert abs(moment - expected) < mpf("1e-30")
values, norms = [], []
for n in range(8):
    coefficients = monic_coefficients(n, q)
    values.append([mp.fsum(a * y**k for k, a in coefficients.items())
                   for y in scaled])
    norms.append(mp.fsum(w * p**2 for w, p in zip(weights, values[n])))
    assert abs(norms[n] / product_norm(n, q) - 1) < mpf("1e-25")
    for m in range(n):
        overlap = mp.fsum(w * a * b for w, a, b
                          in zip(weights, values[n], values[m]))
        assert abs(overlap) < mpf("1e-25") * mp.sqrt(norms[n] * norms[m])
for n in range(7):
    from_norms = prefactor * mp.sqrt(norms[n + 1] / norms[n])
    assert abs(from_norms / reference[n] - 1) < mpf("1e-25")

# Mixing of the uniform mode with the other Fourier modes of one interval.
low, high = float(D * q), float(D)
width = high - low
mixing = []
for p in (1, 2, 3):
    omega = 2 * np.pi * p / width
    real = quad(lambda e: e * np.cos(omega * e) / width, low, high)[0]
    imag = quad(lambda e: e * np.sin(omega * e) / width, low, high)[0]
    mixing.append(np.hypot(real, imag))
    assert abs(mixing[-1] - width / (2 * np.pi * p)) < 1e-10
    overlap = quad(lambda e: np.cos(omega * e) / width, low, high)[0]
    overlap_imag = quad(lambda e: np.sin(omega * e) / width, low, high)[0]
    assert np.hypot(overlap, overlap_imag) < 1e-10

# Large-n law: approach from below and leading relative deviation.
ratios = [reference[n] / (prefactor * lam**(-mpf(n) / 2))
          for n in range(steps)]
assert all(r < 1 for r in ratios)
scaled_deviation = (1 - ratios[-1]) * lam**steps
assert abs(scaled_deviation - 1) < mpf("1e-5")

# Continuum flat band: its chain does not decay.
nodes, node_weights = np.polynomial.legendre.leggauss(80)
_, continuum = tridiagonalize([D * mpf(float(x)) for x in nodes],
                              [mpf(float(w)) / 2 for w in node_weights], 16)
for n in range(16):
    legendre = D * (n + 1) / mp.sqrt((2 * n + 1) * (2 * n + 3))
    assert abs(continuum[n] / legendre - 1) < mpf("1e-6")
    near_one = closed_hopping(n, D, 1 + mpf("1e-8"))
    assert abs(near_one / continuum[n] - 1) < mpf("1e-6")

# Lowest positive level of finite even chains.
lowest = {}
for sites in (28, 30):
    bonds = [float(closed_hopping(n, D, lam)) for n in range(sites - 1)]
    spectrum = np.linalg.eigvalsh(np.diag(bonds, 1) + np.diag(bonds, -1))
    lowest[sites] = min(e for e in spectrum if e > 0)
level_ratio = lowest[30] / lowest[28]
assert abs(level_ratio - float(q)) < 1e-3

# Resolvent at imaginary energy: chain, discrete levels and continuum.
y = D * mpf("1e-6")
z = mpc(0, y)
star = mp.fsum(w / (z - e) for w, e in zip(weights, energies))
tail = mpc(0)
for n in range(139, -1, -1):
    tail = closed_hopping(n, D, lam)**2 / (z - tail)
chain = 1 / (z - tail)
assert abs(chain / star - 1) < mpf("1e-10")
yf, Df = float(y), float(D)
flat = quad(lambda e: yf / (yf**2 + e**2) / Df, 0, Df,
            points=[yf * 10**k for k in range(-1, 6)], limit=300)[0]
reduction = float(-star.imag) / flat
predicted_reduction = float(2 * (1 - q) / ((1 + q) * mp.log(lam)))
assert abs(reduction - predicted_reduction) < 1e-4

thermal = KB_EV * 1.0
bond = 0
while closed_hopping(bond, D, lam) >= thermal:
    bond += 1

print(f"half bandwidth D = {float(D):.4f} eV")
print(f"discretization parameter Lambda = {float(lam):.4f} (no unit)")
print(f"prefactor c = {float(prefactor):.6f} eV")
print(f"prefactor c = {float(prefactor) / HARTREE_EV:.6f} hartree")
print("positive intervals: m, lower edge, upper edge, level (eV), weight")
for m in range(4):
    print(f"{m} {float(D * q**(m + 1)):.6f} {float(D * q**m):.6f} "
          f"{float(energies[2 * m]):.6f} {float(weights[2 * m]):.6f}")
print("squared polynomial norms: n, h_n (no unit)")
for n in range(5):
    print(f"{n} {float(norms[n]):.8f}")
print("n, t_n Lanczos (eV), closed form (eV), c*Lambda^(-n/2) (eV), ratio")
for n in (0, 1, 2, 3, 4, 5, 6, 8, 10, 15, 20):
    print(f"{n} {float(reference[n]):.8f} "
          f"{float(closed_hopping(n, D, lam)):.8f} "
          f"{float(prefactor * lam**(-mpf(n) / 2)):.8f} "
          f"{float(ratios[n]):.8f}")
print(f"t_0 = {float(reference[0]) / HARTREE_EV:.6f} hartree")
print(f"largest relative error, Lambda 1.5, 2, 3: {float(largest_error):.1e}")
print(f"(1 - ratio)*Lambda^(n+1) at n = {steps - 1}: "
      f"{float(scaled_deviation):.8f} (no unit)")
print(f"dropped mixing, m = 0, p = 1: {mixing[0]:.6f} eV")
print(f"dropped mixing / level energy: "
      f"{mixing[0] / float(energies[0]):.6f} (no unit)")
print("continuum flat-band chain: n, t_n (eV)")
for n in (0, 1, 5, 15):
    print(f"{n} {float(continuum[n]):.6f}")
for sites in (28, 30):
    print(f"lowest positive level, {sites} sites: {lowest[sites]:.6e} eV")
print(f"ratio of these two levels: {level_ratio:.6f} (no unit)")
print(f"imaginary energy for resolvent test: {yf:.1e} eV")
print(f"resolvent, discrete / continuum: {reduction:.6f} (no unit)")
print(f"predicted low-energy reduction: {predicted_reduction:.6f} (no unit)")
print(f"thermal energy at 1 K: {thermal:.6e} eV")
print(f"first bond with t_n below it: n = {bond}")
print(f"hopping on that bond: {float(closed_hopping(bond, D, lam)):.6e} eV")
print("no test failed")
```

It prints:

```
half bandwidth D = 2.0000 eV
discretization parameter Lambda = 2.0000 (no unit)
prefactor c = 1.500000 eV
prefactor c = 0.055124 hartree
positive intervals: m, lower edge, upper edge, level (eV), weight
0 1.000000 2.000000 1.500000 0.250000
1 0.500000 1.000000 0.750000 0.125000
2 0.250000 0.500000 0.375000 0.062500
3 0.125000 0.250000 0.187500 0.031250
squared polynomial norms: n, h_n (no unit)
0 1.00000000
1 0.57142857
2 0.18959842
3 0.03775595
4 0.00418883
n, t_n Lanczos (eV), closed form (eV), c*Lambda^(-n/2) (eV), ratio
0 1.13389342 1.13389342 1.50000000 0.75592895
1 0.86402765 0.86402765 1.06066017 0.81461308
2 0.66937052 0.66937052 0.75000000 0.89249403
3 0.49962619 0.49962619 0.53033009 0.94210418
4 0.36372535 0.36372535 0.37500000 0.96993426
5 0.26110153 0.26110153 0.26516504 0.98467552
6 0.18604935 0.18604935 0.18750000 0.99226320
8 0.09356734 0.09356734 0.09375000 0.99805163
10 0.04685213 0.04685213 0.04687500 0.99951202
15 0.00828628 0.00828628 0.00828641 0.99998474
20 0.00146484 0.00146484 0.00146484 0.99999952
t_0 = 0.041670 hartree
largest relative error, Lambda 1.5, 2, 3: 1.8e-35
(1 - ratio)*Lambda^(n+1) at n = 23: 0.99999993 (no unit)
dropped mixing, m = 0, p = 1: 0.159155 eV
dropped mixing / level energy: 0.106103 (no unit)
continuum flat-band chain: n, t_n (eV)
0 1.154701
1 1.032796
5 1.003490
15 1.000489
lowest positive level, 28 sites: 1.200280e-04 eV
lowest positive level, 30 sites: 6.001400e-05 eV
ratio of these two levels: 0.500000 (no unit)
imaginary energy for resolvent test: 2.0e-06 eV
resolvent, discrete / continuum: 0.961794 (no unit)
predicted low-energy reduction: 0.961797 (no unit)
thermal energy at 1 K: 8.617333e-05 eV
first bond with t_n below it: n = 29
hopping on that bond: 6.473756e-05 eV
no test failed
```
